# Floating potential and charge of a small sphere: the one-energy plasma

## 1. Premises and conventions

A silicon sphere of diameter 50 nm, radius $a$ = 25.0 nm, floats in an H$_2$ discharge. The charge carriers are electrons and H$_3^+$ ions.

- Far from the sphere both species have density $n$, an isotropic velocity distribution and no drift.
- Temperatures are given as energies: $kT_e$ = 3 eV and $kT_i$ = 0.03 eV.
- Motion near the sphere is collisionless. Every electron that arrives stays, every ion that arrives is neutralised, and the surface emits no electrons.
- The surface potential relative to the distant plasma is $\phi=-\Phi$ with $\Phi>0$. A particle has signed charge $q=\pm e$ and kinetic energy $E$ far away.
- The limit $a\ll\lambda_D$ is taken: the potential at distance $r$ from the centre is the vacuum one, $\phi\,a/r$.
- Charge is treated as continuous.

Isotropic arrival charges the surface uniformly. By Gauss's law the outer field is then that of a point charge $Q$ at the centre, whatever the permittivity of the solid, so

$$Q=-4\pi\varepsilon_0 a\,\Phi .$$

Dimensionless quantities:

$$z=\frac{e\Phi}{kT_e},\qquad \tau=\frac{T_e}{T_i},\qquad s=\sqrt{\frac{m_eT_i}{m_iT_e}} .$$

Here $\tau$ = 100 and $s$ = 0.00135, with the ion mass taken as three hydrogen atoms of 1.008 amu less one electron.

## 2. Collection cross section

A particle comes in with speed $v$ and impact parameter $b$. Its angular momentum is $mvb$, so energy conservation reads

$$\tfrac12 m\dot r^2=E-\frac{q\phi\,a}{r}-\frac{E\,b^2}{r^2}.$$

Multiply by $r^2/E$. The right side becomes

$$g(r)=r^2-\frac{q\phi}{E}\,a\,r-b^2 .$$

For $b>0$, $g(0)<0$ and the parabola opens upwards, so $g$ has one positive root: the turning point. The particle reaches the sphere if this root is at or inside $r=a$, that is, if $g(a)\ge0$:

$$b^2\le a^2\left(1-\frac{q\phi}{E}\right).$$

The cross section is therefore

$$\sigma(E)=\pi a^2\left(1-\frac{q\phi}{E}\right)\ \text{for } E\ge q\phi,\qquad \sigma=0\ \text{otherwise}.$$

For ions $q\phi=-e\Phi$ and $\sigma>\pi a^2$. For electrons $q\phi=+e\Phi$ and $\sigma<\pi a^2$.

An isotropic group of density $n$ and speed $v$ is collected at the rate $n v\sigma$, since each direction of incidence contributes its share of the density times $v\sigma$.

## 3. Smallest model: one energy per species

Let all electrons have $E=kT_e$ and all ions $E=kT_i$. In this section $T_e$ and $T_i$ are labels for these two energies. The speeds are $v_e=\sqrt{2kT_e/m_e}$ and $v_i=\sqrt{2kT_i/m_i}$, with $v_i/v_e=s$. For $0\le z\le1$ the collection rates are

$$J_e=\pi a^2 n v_e(1-z),\qquad J_i=\pi a^2 n v_i(1+\tau z).$$

Floating means $J_e=J_i$:

$$1-z=s(1+\tau z)\quad\Rightarrow\quad \boxed{z_1=\frac{1-s}{1+s\tau}}$$

For $0<s<1$ this lies between 0 and 1, as assumed. For $z>1$ no electrons arrive while ions still do, so there is no second solution.

**Numbers.** $z_1$ = 0.880, hence $\Phi$ = 2.64 V and $|Q|/e$ = 45.8 elementary charges.

**Reading the balance.** The electrons are faster by the factor $1/s$ = 742. At the floating point the ion cross section is 89.0 $\pi a^2$ and the electron cross section is 0.120 $\pi a^2$. The ratio of the two cross sections equals the ratio of the speeds.

**Length scales.** For an assumed density $n$ = 10¹⁰ cm$^{-3}$, define

$$\lambda_D=\left[\frac{ne^2}{\varepsilon_0}\left(\frac1{kT_e}+\frac1{kT_i}\right)\right]^{-1/2}.$$

This gives $\lambda_D$ = 1.28 × 10⁴ nm. The largest impact parameter of a collected ion, $a\sqrt{1+\tau z_1}$ = 236 nm, is smaller than $\lambda_D$.

## 4. Approach to the floating point

Let $N=|Q|/e=N_Tz$ with $N_T=4\pi\varepsilon_0a\,kT_e/e^2$. Each electron raises $N$ by one and each ion lowers it by one:

$$N_T\frac{dz}{dt}=J_e-J_i=\pi a^2nv_e(1+s\tau)(z_1-z).$$

Starting from an uncharged sphere,

$$z(t)=z_1\left(1-e^{-t/t_c}\right),\qquad t_c=\frac{N_T}{\pi a^2nv_e(1+s\tau)} .$$

The solution stays between 0 and $z_1$, inside the range where the rates hold. The floating point is stable, because the rate of change has the sign of $z_1-z$. With the assumed density, $t_c$ = 2280 ns. The density enters $t_c$ but not $z_1$. Since $N_T\propto a$, the time scales as $t_c\propto1/(na)$.

## 5. A second electron energy

In the one-energy model $e\Phi$ cannot exceed $kT_e$. A faster group removes this bound. Let an assumed fraction $h$ = 0.25 of the electrons have energy $\gamma kT_e$ with an assumed $\gamma$ = 4; the rest keep $E=kT_e$. The ions are unchanged.

For $1\le z\le\gamma$ the slow electrons are all turned back. The fast ones have speed $\sqrt\gamma\,v_e$, so

$$h\sqrt\gamma\left(1-\frac z\gamma\right)=s(1+\tau z)
\quad\Rightarrow\quad
z_2=\frac{h\sqrt\gamma-s}{h/\sqrt\gamma+s\tau}.$$

The value is $z_2$ = 1.92, which lies between 1 and $\gamma$ as required. The electron rate never rises with $z$ and the ion rate strictly rises, so the solution is unique. The condition $E\ge q\phi$ in the cross section now matters: the slow group contributes zero, not a negative rate.

## 6. General statement: Maxwellian species

Let both species be Maxwellian with temperatures $T_e$ and $T_i$. Sum $v\sigma$ over the distribution, using $\epsilon=E/kT$ for each species. The collection rate becomes

$$J=\pi a^2 n\bar v\int \epsilon\,e^{-\epsilon}\left(1-\frac{q\phi}{kT\,\epsilon}\right)d\epsilon,\qquad \bar v=\sqrt{\frac{8kT}{\pi m}},$$

taken over the energies with $\sigma>0$. For electrons these are $\epsilon>z$; for ions, all $\epsilon>0$:

$$\int_z^\infty(\epsilon-z)e^{-\epsilon}d\epsilon=e^{-z},\qquad
\int_0^\infty(\epsilon+\tau z)e^{-\epsilon}d\epsilon=1+\tau z .$$

Since $\bar v_i/\bar v_e=s$, current balance gives

$$\boxed{e^{-z}=\sqrt{\frac{m_eT_i}{m_iT_e}}\left(1+\frac{T_e}{T_i}z\right),\qquad |Q|=4\pi\varepsilon_0a\,\frac{z\,kT_e}{e}}$$

The left side falls and the right side rises with $z$. At $z=0$ the left side is larger if $s<1$, so there is one positive root.

To solve for it, put $u=z+1/\tau$. Then $u\,e^u=e^{1/\tau}/(s\tau)$, and with the Lambert function $W$

$$z_M=W\!\left(\frac{e^{1/\tau}}{s\tau}\right)-\frac1\tau .$$

## 7. Comparison

| quantity | one energy per species | Maxwellian species |
|---|---|---|
| electron factor | $1-z$ | $e^{-z}$ |
| ion factor | $1+\tau z$ | $1+\tau z$ |
| speed ratio | $s$ | $s$ |
| $z$ | 0.880 | 1.56 |
| $\Phi$ (V) | 2.64 | 4.67 |
| elementary charges | 45.8 | 81.0 |
| magnitude of $Q$ (C) | 7.34 × 10⁻¹⁸ | 1.30 × 10⁻¹⁷ |

**What agrees.** The cross section, the ion factor, the parameter $s$ and the relation between charge and potential are the same. The Maxwellian speed $\bar v$ exceeds the one-energy speed by $2/\sqrt\pi$ for both species, and this factor cancels in the balance.

**What differs.** The one-energy electron factor is the Maxwellian one expanded to first order in $z$. The difference has a direct origin:

$$e^{-z}-(1-z)=\int_0^z(z-\epsilon)e^{-\epsilon}d\epsilon>0 .$$

If the formula $1-q\phi/E$ were applied to electrons with $E<e\Phi$ as well, they would enter with a negative cross section and contribute the negative of this integral. The electron factor would then be $1-z$, and the Maxwellian balance would reduce to the one-energy balance. Setting their cross section to zero restores $e^{-z}$.

**Direction of the shift.** At $z=z_1$,

$$e^{-z_1}>1-z_1=s(1+\tau z_1),$$

so a Maxwellian plasma still delivers more electrons than ions there. The sphere charges further, and $z_M>z_1$ for every $s<1$. In this discharge $z_M$ also exceeds 1, a value the one-energy model cannot reach.

**Cold-ion limit.** In both models the electron factor is at most 1, so $s\tau z\le1$ and

$$z\le\frac1{s\tau}=\sqrt{\frac{m_iT_i}{m_eT_e}} .$$

As $T_i\to0$ at fixed $T_e$, both floating potentials tend to zero.

**Equal temperatures.** For H$^+$ ions and $T_e=T_i$, $\tau=1$ and $s=\sqrt{m_e/m_p}$, with $m_p$ the proton mass. The Maxwellian balance gives $z$ = 2.50; the one-energy formula gives 0.954.

**Scaling.** Neither $a$ nor $n$ appears in the equations for $z$. Under the stated premises all spheres in the same plasma float at the same potential, and their charge is proportional to their radius.